\section*{Sabatier and Sabatier--Gibbs bounds for the redox route of the water--gas shift}

\textbf{Question.} A catalytic sequence runs forward in a steady state.
(a) Bound its rate by the largest forward rate of each step.
(b) Tighten the bound with thermodynamics.
(c) Evaluate both bounds for a redox route of the water--gas shift.
(d) Find the steady rate and show that each bound of part (c) can be approached.
(e) Compare three model metal surfaces.

\textbf{Premises and conventions.} The surface has one kind of site, each site is empty or holds one adsorbate, and the adsorbates are randomly mixed. Coverages $\theta_k\ge 0$ are fractions of all sites, so they sum to 1. Rates are events per site and time. Gases are ideal, with fixed activities equal to partial pressure divided by 1 bar. Rate constants do not depend on coverage. Step $i$ has the forward rate $r_i^+$, the reverse rate $r_i^-$ and the reversibility $z_i=r_i^-/r_i^+$. The steps form a single route: the steady balances of the intermediates fix all net rates up to one common factor. The stoichiometric numbers $\sigma_i>0$ say how often step $i$ occurs per overall turnover, and $r>0$ is the overall rate.

\subsection*{(a) Sabatier bound}

In the steady state of a single route the net rates are proportional to the stoichiometric numbers:
\begin{equation}
\sigma_i r=r_i^+-r_i^-=r_i^+(1-z_i).
\label{eq:net}
\end{equation}
Since $r>0$ and $r_i^-\ge 0$, each $r_i^+$ is positive and $0\le z_i<1$. Hence $\sigma_i r\le r_i^+$. Replacing $r_i^+$ by its largest value over the set $\Omega$ of all coverages that sum to 1 gives, for every $i$, an upper bound on $r$. The smallest of these is the Sabatier bound:
\begin{equation}
r\le r_{\mathrm S}=\min_i\frac{1}{\sigma_i}\max_{\Omega}r_i^+ .
\label{eq:sab}
\end{equation}

\subsection*{(b) Sabatier--Gibbs bound}

For mass-action steps that obey detailed balance, $z_i=Q_i/K_i$, where $Q_i$ is the quotient of product and reactant activities, with coverages as surface activities, and $K_i$ is the equilibrium constant. In the product of all $Q_i^{\sigma_i}$ the coverages cancel, because the route neither makes nor consumes intermediates. The product of all $K_i^{\sigma_i}$ is the overall constant $K$. Therefore
\begin{equation}
\prod_i z_i^{\sigma_i}=\frac{Q}{K}=z ,
\label{eq:prod}
\end{equation}
where $Q$ contains gas activities alone. Let all gases be present, so that $z>0$. Since every other factor in (\ref{eq:prod}) is at most 1, $z_i^{\sigma_i}\ge z$, or
\begin{equation}
1-z_i\le 1-z^{1/\sigma_i}.
\label{eq:drive}
\end{equation}
The steady coverages also lie in the subset $\Omega_{\mathrm G}$ of $\Omega$ on which all $r_i^+>0$ and all $z_i\le 1$. Inserting both restrictions in (\ref{eq:net}) gives
\begin{equation}
r\le r_{\mathrm{SG}}=\min_i\frac{1-z^{1/\sigma_i}}{\sigma_i}\,\sup_{\Omega_{\mathrm G}}r_i^+ .
\label{eq:sg}
\end{equation}
The subset cannot have a larger supremum than the full set, and the factor $1-z^{1/\sigma_i}$ is below 1. Thus $r_{\mathrm{SG}}\le r_{\mathrm S}$.

\subsection*{(c) The redox route}

With $*$ for an empty site, take the steps

\begin{center}
\begin{tabular}{lll}
1 & $\mathrm{H_2O}+2*\rightleftharpoons \mathrm{OH}^*+\mathrm{H}^*$ & $\sigma_1=2$\\
2 & $2\,\mathrm{OH}^*\rightleftharpoons \mathrm{H_2O}+\mathrm{O}^*+*$ & $\sigma_2=1$\\
3 & $2\,\mathrm{H}^*\rightleftharpoons \mathrm{H_2}+2*$ & $\sigma_3=1$\\
4 & $\mathrm{CO}+\mathrm{O}^*\rightleftharpoons \mathrm{CO_2}+*$ & $\sigma_4=1$
\end{tabular}
\end{center}

Their weighted sum is $\mathrm{CO}+\mathrm{H_2O}\rightleftharpoons\mathrm{CO_2}+\mathrm{H_2}$. The balances of OH, H and O are three independent conditions on four net rates, so there is a single route. Write $w,c,g,d$ for the activities of $\mathrm{H_2O}$, CO, $\mathrm{H_2}$ and $\mathrm{CO_2}$. The forward rates are
\begin{equation}
r_1^+=k_1w\theta_*^2,\quad r_2^+=k_2\theta_{\mathrm{OH}}^2,\quad
r_3^+=k_3\theta_{\mathrm H}^2,\quad r_4^+=k_4c\,\theta_{\mathrm O}.
\label{eq:fwd}
\end{equation}
Each coverage is at most 1, so (\ref{eq:sab}) becomes
\begin{equation}
r_{\mathrm S}=\min\left(\tfrac12k_1w,\;k_2,\;k_3,\;k_4c\right).
\label{eq:sabwgs}
\end{equation}

For the second bound use the ratios $X_k=\theta_k/\theta_*$; here $\theta_*>0$ because $r_1^+>0$. The reversibilities are
\begin{equation}
z_1=\frac{X_{\mathrm{OH}}X_{\mathrm H}}{K_1w},\quad
z_2=\frac{wX_{\mathrm O}}{K_2X_{\mathrm{OH}}^2},\quad
z_3=\frac{g}{K_3X_{\mathrm H}^2},\quad
z_4=\frac{d}{K_4cX_{\mathrm O}} .
\label{eq:z}
\end{equation}
From $z_3\le1$, $z_4\le1$ and then $z_2\le1$ follow the lower limits
\begin{equation}
X_{\mathrm H}\ge a=\sqrt{g/K_3},\quad
X_{\mathrm O}\ge b=\frac{d}{K_4c},\quad
X_{\mathrm{OH}}\ge u=\sqrt{wb/K_2}.
\label{eq:low}
\end{equation}
With these, $z_1\le1$ and then $z_2\le1$ give the upper limits
\begin{equation}
X_{\mathrm{OH}}\le U=\frac{K_1w}{a},\quad
X_{\mathrm H}\le A=\frac{K_1w}{u},\quad
X_{\mathrm O}\le B=\frac{K_2U^2}{w}.
\label{eq:up}
\end{equation}
The site balance reads $\theta_*=1/(1+X_{\mathrm H}+X_{\mathrm{OH}}+X_{\mathrm O})$. It makes $\theta_*$ largest at the three lower limits. Each other coverage $\theta_k=X_k\theta_*$ grows with its own ratio and falls with the other two. So $\theta_{\mathrm{OH}}$ is largest at $(X_{\mathrm H},X_{\mathrm{OH}},X_{\mathrm O})=(a,U,b)$, and $\theta_{\mathrm H}$ at $(A,u,b)$. For oxygen, $z_2\le1$ couples two ratios, and
\begin{equation}
\frac{1}{\theta_{\mathrm O}}-1=\frac{1+X_{\mathrm H}+X_{\mathrm{OH}}}{X_{\mathrm O}}
\ge\frac{w}{K_2}\left(\frac{1+X_{\mathrm H}}{X_{\mathrm{OH}}^2}+\frac{1}{X_{\mathrm{OH}}}\right)
\ge\frac{1+a+U}{B}.
\label{eq:ox}
\end{equation}
Equality holds at $(a,U,B)$.

Substitution in (\ref{eq:z}) shows that at the point which favours step $i$ the other three steps have $z_j=1$. Then (\ref{eq:prod}) gives $z_i=z^{1/\sigma_i}\le1$, so all four points are admissible. The bound is $r_{\mathrm{SG}}=\min(b_1,b_2,b_3,b_4)$ with
\begin{equation}
\begin{aligned}
b_1&=\frac{k_1w\,(1-\sqrt z)}{2(1+a+u+b)^2}, &
b_2&=\frac{k_2U^2(1-z)}{(1+a+U+b)^2},\\
b_3&=\frac{k_3A^2(1-z)}{(1+A+u+b)^2}, &
b_4&=\frac{k_4c\,B(1-z)}{1+a+U+B}.
\end{aligned}
\label{eq:b}
\end{equation}

\subsection*{(d) Steady rate and approach to the bound}

Let $0<z<1$, $s=r/\theta_*^2$ and $y=2s/(k_1w)$. Steps 3, 1 and 2 of (\ref{eq:net}), divided by $\theta_*^2$, give in turn
\begin{equation}
X_{\mathrm H}=\sqrt{a^2+\frac{s}{k_3}},\quad
X_{\mathrm{OH}}=\frac{K_1w(1-y)}{X_{\mathrm H}},\quad
X_{\mathrm O}=\frac{K_2}{w}\left(X_{\mathrm{OH}}^2-\frac{s}{k_2}\right).
\label{eq:ss}
\end{equation}
Step 4, divided by $k_4c\,\theta_*$, leaves one equation for $y$:
\begin{equation}
X_{\mathrm O}-b-\frac{s\,\theta_*}{k_4c}=0 .
\label{eq:root}
\end{equation}
At $y=0$ the ratio $X_{\mathrm O}$ equals $B=b/z>b$. At $y=1-\sqrt z$, $X_{\mathrm{OH}}\le U\sqrt z=u$, so $X_{\mathrm O}<b$. Between these values $X_{\mathrm O}$ falls continuously and reaches $b$ at some $y_1$. The left side of (\ref{eq:root}) is positive at $y=0$ and negative at $y_1$, so a root lies between. On this interval $X_{\mathrm O}$ falls, while $s\theta_*$ rises because $1/(s\theta_*)=(1+X_{\mathrm H}+X_{\mathrm{OH}}+X_{\mathrm O})/s$ falls. The root is therefore unique. A forward steady state needs $X_{\mathrm O}>b$, so no other one exists.

Now let $k_j\to\infty$ for all $j\ne i$, with all equilibrium constants and $k_i$ fixed. The limits (\ref{eq:low}) and (\ref{eq:up}) keep every coverage above a positive constant, so $r_j^+\to\infty$. Since $r\le b_i$ stays bounded, $z_j=1-\sigma_jr/r_j^+\to1$. The coverages approach the point that favours step $i$, and $r\to b_i$. Thus no $b_i$ can be replaced by a smaller bound that depends on $k_i$, the equilibrium constants and the activities alone.

\subsection*{(e) Three model metal surfaces}

Let $T=600$ K, $w=1$, $c=0.5$, $g=0.5$ and $d=0.5$. Surfaces A, B and C are models with assumed parameters. The standard Gibbs energy of the overall reaction is assumed to be $\Delta G=-0.1$ eV. Let $G_{\mathrm O}$, $G_{\mathrm{OH}}$ and $G_{\mathrm H}$ be the standard Gibbs energies of
\begin{equation}
\begin{aligned}
\mathrm{H_2O}+*&\to\mathrm{O}^*+\mathrm{H_2},\\
\mathrm{H_2O}+*&\to\mathrm{OH}^*+\tfrac12\mathrm{H_2},\\
\tfrac12\mathrm{H_2}+*&\to\mathrm{H}^* .
\end{aligned}
\end{equation}
The assumed values of $G_{\mathrm O}$ are in the table. Further assumptions are $G_{\mathrm{OH}}=G_{\mathrm O}/2+\delta$ with $\delta=0.1$ eV, and $G_{\mathrm H}=0.05$ eV. Combining the formation reactions gives the step energies
\begin{equation}
\begin{aligned}
\Delta G_1&=\tfrac12G_{\mathrm O}+\delta+G_{\mathrm H}, & \Delta G_2&=-2\delta,\\
\Delta G_3&=-2G_{\mathrm H}, & \Delta G_4&=\Delta G-G_{\mathrm O},
\end{aligned}
\end{equation}
and $K_i=\exp(-\Delta G_i/k_{\mathrm B}T)$. The forward constants are assumed to follow $k_i=k_0\sqrt{K_i}$ with $k_0=50000$ s$^{-1}$. The overall reversibility is $z=gd/(wcK)=0.0723$, with $K=\exp(-\Delta G/k_{\mathrm B}T)$.

Equations (\ref{eq:sabwgs}), (\ref{eq:b}) and (\ref{eq:root}) give the following rates in s$^{-1}$; the step that sets each bound is in brackets.

\begin{center}
\begin{tabular}{lcccc}
Surface & $G_{\mathrm O}$ (eV) & $r_{\mathrm S}$ & $r_{\mathrm{SG}}$ & $r$\\
\hline
A & $0.35$ & 1080 (1) & 9.46 (2) & 9.14\\
B & $0.05$ & 4600 (1) & 1830 (1) & 766\\
C & $-0.25$ & 5860 (4) & 35.6 (1) & 27.7
\end{tabular}
\end{center}

The Sabatier bound ranks C first. The Sabatier--Gibbs bound ranks B first, and the steady rate on B exceeds the Sabatier--Gibbs bounds of both A and C, so B is the fastest of the three models. On C, oxygen in equilibrium with CO and $\mathrm{CO_2}$ limits the empty-site coverage to $1/(1+a+u+b)=0.0498$, which slows step 1. On A, the hydroxyl coverage cannot exceed $U/(1+a+U+b)=0.00543$, which slows step 2.